\section*{Classical minimum thermal conductivity of amorphous silica}

\section{Problem}

In the minimum-conductivity model of Cahill and Pohl, the vibrations of a disordered solid are treated as sound waves that lose their energy within half a period of oscillation. The model is to be applied to amorphous silica with the atomic density and summed sound speed
\begin{equation}
n=6.6\times10^{28}\ \mathrm{m^{-3}},\qquad
S\equiv v_l+2v_t=13400\ \mathrm{m/s}.
\end{equation}
Here $v_l$ is the longitudinal speed and $v_t$ the transverse speed. The latter counts twice because there are two transverse polarizations. The density $n$ counts all atoms, silicon and oxygen alike.

The assumptions are these.
\begin{itemize}
\item The solid is isotropic. Each polarization $i$ forms a branch $\omega=v_iq$, with $\omega$ the angular frequency and $q$ the wavenumber.
\item Each branch contains $n$ modes per unit volume, so that the three branches together hold the $3n$ vibrational degrees of freedom.
\item The lifetime of a mode is half its period, $\tau=\pi/\omega$.
\item The vibrations are classical: each mode has the heat capacity $k_B$.
\end{itemize}

(a) Find the thermal conductivity $\kappa$ as a function of $n$ and the sound speeds, and evaluate it for silica. (b) Determine whether the result would still depend on $S$ alone if the three branches shared one cutoff frequency. (c) Find how quantum occupation of the modes changes the result, and how large the change is at 300 K if $v_l=6000$ m/s and $v_t=3700$ m/s. These two speeds are round model values with the required sum.

\section{First estimate by scaling}

The classical model contains $k_B$, the density $n$ and speeds; Planck's constant does not enter. Suppose for the moment that there is a single speed $v$. The quantity $\kappa/k_B$ has the unit $\mathrm{m^{-1}\,s^{-1}}$. The seconds require one power of $v$, and the remaining $\mathrm{m^{-2}}$ must come from $n^{2/3}$. Hence
\begin{equation}
\kappa\sim k_B\,n^{2/3}\,v .
\end{equation}

The kinetic formula $\kappa\approx\frac13Cv\ell$ supplies a plausible number in front. The classical heat capacity per volume is $C=3nk_B$. For the speed we take the average over the polarizations, $v=S/3$. The free path $\ell$ cannot be found from scaling, but the only length in the model is the mean atomic spacing $a=n^{-1/3}$, so we set $\ell=a$:
\begin{equation}
\kappa_{\rm est}=\frac13\,(3nk_B)\,\frac S3\,n^{-1/3}
=\frac13\,k_B\,n^{2/3}S .
\label{eq:est}
\end{equation}
With $n^{2/3}=1.6332\times10^{19}\ \mathrm{m^{-2}}$,
\begin{equation}
k_Bn^{2/3}S=(1.3806\times10^{-23})(1.6332\times10^{19})(13400)
=3.02\ \mathrm{W/(m\,K)},
\end{equation}
and therefore $\kappa_{\rm est}\approx1.0$ W/(m K). The dependence on $n$ and $S$ is now plausible, while the factor $1/3$ rests on the guess $\ell=a$.

\section{Exact solution of the model}

\subsection{Heat current of damped waves}

Let the temperature vary slowly along $x$. A mode with velocity component $v_x$ has the local equilibrium energy $e_0=k_BT(x)$. In the steady state, the change of its energy $e$ by transport is balanced by relaxation:
\begin{equation}
v_x\frac{de}{dx}=-\frac{e-e_0}{\tau}.
\end{equation}
To first order in the temperature gradient, $e$ on the left may be replaced by $e_0$, which gives
\begin{equation}
e-e_0=-\tau v_xk_B\frac{dT}{dx}.
\end{equation}
The equilibrium part $e_0$ carries no net current, since modes with opposite wavevectors cancel. The heat current density in a volume $V$ is then
\begin{equation}
J=\frac1V\sum_{\rm modes}v_x(e-e_0)
=-\left[\frac1V\sum_{\rm modes}k_Bv_x^2\tau\right]\frac{dT}{dx}.
\end{equation}
Comparison with Fourier's law, $J=-\kappa\,dT/dx$, identifies the bracket as $\kappa$. The two minus signs agree, so $\kappa$ is positive.

In an isotropic solid the averages of $v_x^2$, $v_y^2$ and $v_z^2$ over directions are equal and add up to $v_i^2$. Each is therefore $v_i^2/3$. The sum over the wavevectors of one branch becomes an integral,
\begin{equation}
\frac1V\sum_{\mathbf q}\;\longrightarrow\;
\int\frac{d^3q}{(2\pi)^3}
=\int\frac{4\pi q^2\,dq}{8\pi^3}
=\int\frac{q^2\,dq}{2\pi^2}.
\end{equation}
With the free path $\ell_i=v_i\tau$ we obtain
\begin{equation}
\kappa=\frac13\sum_i\int_0^{q_D}k_B\,v_i\,\ell_i(q)\,\frac{q^2}{2\pi^2}\,dq .
\label{eq:kin}
\end{equation}

This derivation pictures a mode as a packet that travels freely between relaxation events. For a free path of half a wavelength that picture is at the edge of its meaning. The model adopts equation (\ref{eq:kin}) there as a postulate.

\subsection{Cutoff and free path}

The upper limit $q_D$ follows from the number of modes per branch:
\begin{equation}
n=\int_0^{q_D}\frac{q^2}{2\pi^2}\,dq=\frac{q_D^3}{6\pi^2}
\quad\Longrightarrow\quad q_D=(6\pi^2n)^{1/3}.
\label{eq:qD}
\end{equation}
It contains no sound speed and is the same for all branches. The cutoff frequencies $v_iq_D$ do differ. For silica $q_D=1.575\times10^{10}\ \mathrm{m^{-1}}$.

The free path follows from the postulated lifetime:
\begin{equation}
\ell_i=v_i\tau=v_i\frac{\pi}{v_iq}=\frac{\pi}{q}=\frac{\lambda}{2},
\end{equation}
where $\lambda=2\pi/q$ is the wavelength. A faster wave of the same wavelength lives for a shorter time, and the two effects cancel in the distance travelled.

\subsection{The integral}

Inserting $\ell_i=\pi/q$ into equation (\ref{eq:kin}) removes one power of $q$:
\begin{align}
\kappa&=\sum_i\frac{k_Bv_i}{3}\,\frac{\pi}{2\pi^2}\int_0^{q_D}q\,dq
=\sum_i\frac{k_Bv_i}{6\pi}\,\frac{q_D^2}{2}\nonumber\\
&=\frac{k_Bq_D^2}{12\pi}\,S
=\frac{(6\pi^2)^{2/3}}{12\pi}\,k_Bn^{2/3}S .
\end{align}
The numerical factor is simplified by taking its cube:
\begin{equation}
\left[\frac{(6\pi^2)^{2/3}}{12\pi}\right]^3
=\frac{36\pi^4}{1728\pi^3}=\frac{\pi}{48}=\frac18\cdot\frac{\pi}{6}.
\end{equation}
Its cube root is $\frac12(\pi/6)^{1/3}=0.4030$, and the answer to part (a) is
\begin{equation}
\boxed{\;\kappa=\frac12\left(\frac{\pi}{6}\right)^{1/3}k_B\,n^{2/3}\,(v_l+2v_t)\;}
\label{eq:main}
\end{equation}
For silica, with the product already evaluated in the estimate,
\begin{equation}
\kappa=0.4030\times3.02\ \mathrm{W/(m\,K)}\approx1.2\ \mathrm{W/(m\,K)}.
\end{equation}
To more digits the formula gives 1.218 W/(m K), which is useful for comparing calculations within the model but says nothing about the accuracy of the model itself.

The passage from a sum to an integral can be tested by carrying out the sum itself. In a periodic cubic box with 250000 atoms, the allowed wavevectors can be listed and $k_Bv_x^2\tau$ added mode by mode. This sum gives 1.217 W/(m K), in agreement with equation (\ref{eq:main}) to about 0.02\% of its value. The number of nonzero wavevectors inside the cutoff sphere is 1.0001 per atom, close to the one per atom that equation (\ref{eq:qD}) requires. These small deviations fluctuate with the box size: for cubic boxes with 100000 to 500000 atoms the conductivity differs from the formula by a few hundredths of a percent in either direction, and the mode count by up to about 0.15\%. The factor $1/3$ of the directional average is not tested by this sum, since the symmetry of a cubic box makes it exact.

\subsection{Which waves carry the heat}

The integrand in the last step is proportional to $q$. Modes with wavenumber below $sq_D$, where $0<s<1$, thus contribute the fraction $s^2$ of the conductivity, although their share of the number of modes is $s^3$. For $s=1/2$, one eighth of the modes carries one quarter of the heat. Long waves contribute more per mode because their free path is longer, but short waves dominate the total because there are so many of them. The result therefore depends mainly on the part of the spectrum where treating vibrations as sound waves is least secure.

\subsection{One common cutoff frequency}

For part (b), let all branches end at the same frequency $\omega_c$, with the total number of modes kept at $3n$. Branch $i$ then ends at the wavenumber $\omega_c/v_i$, and counting gives
\begin{equation}
\sum_i\frac{\omega_c^3}{6\pi^2v_i^3}=3n
\quad\Longrightarrow\quad
\omega_c^3=\frac{18\pi^2n}{\sum_iv_i^{-3}} .
\end{equation}
The integral over $q$ is the same as before except for its upper limit:
\begin{equation}
\kappa_c=\sum_i\frac{k_Bv_i}{12\pi}\left(\frac{\omega_c}{v_i}\right)^2
=\frac{k_B\omega_c^2}{12\pi}\sum_i\frac1{v_i}.
\end{equation}
This is no longer a function of $S$ alone. The speeds $v_l=6000$ m/s and $v_t=3700$ m/s give 1.07 W/(m K), while 5000 m/s and 4200 m/s, which have the same sum, give 1.19 W/(m K). With separate cutoffs both pairs give 1.22 W/(m K).

For classical modes, the common cutoff can never give the larger value. Define $v_c=\omega_c/q_D$ and denote the average over the three branches by $\langle\cdots\rangle$. Since $q_D^3=6\pi^2n$, the counting condition reads $v_c^{-3}=\langle v^{-3}\rangle$, and
\begin{equation}
\frac{\kappa_c}{\kappa}=\frac{v_c^2\,\langle v^{-1}\rangle}{\langle v\rangle}.
\end{equation}
The mean of a positive quantity does not exceed the cube root of the mean of its cube, so $\langle v^{-1}\rangle\le v_c^{-1}$. The numerator is therefore at most $v_c$. The same inequality together with $\langle v^{-1}\rangle\ge\langle v\rangle^{-1}$ gives $v_c\le\langle v\rangle$. Hence $\kappa_c\le\kappa$, with equality when all speeds are equal. Physically, a common frequency limit moves modes from the fast longitudinal branch to the slow transverse ones.

\subsection{Quantum occupation}

For part (c), the heat capacity $k_B$ of a mode is replaced by that of a quantum oscillator,
\begin{equation}
c(x)=k_B\frac{x^2e^x}{(e^x-1)^2}
=k_B\left[\frac{x/2}{\sinh(x/2)}\right]^2,
\qquad x=\frac{\hbar\omega}{k_BT}.
\end{equation}
Because $\sinh y>y$ for $y>0$, each mode has less than its classical heat capacity at any finite temperature. With the lifetimes unchanged, the classical conductivity is thus the upper, high-temperature limit of the model.

The approach to this limit follows from $\sinh y=y(1+y^2/6+\dots)$, which gives $(y/\sinh y)^2=1-y^2/3+\dots$ and, with $y=x/2$,
\begin{equation}
\frac{c(x)}{k_B}=1-\frac{x^2}{12}+\dots
\end{equation}
On branch $i$ we write $x=X_iq/q_D$, where $X_i=\Theta_i/T$ and $\Theta_i=\hbar v_iq_D/k_B$ is the cutoff temperature. The contribution of the branch is
\begin{align}
\kappa_i&=\frac{k_Bv_i}{6\pi}\int_0^{q_D}q
\left(1-\frac{X_i^2q^2}{12q_D^2}+\dots\right)dq\nonumber\\
&=\frac{k_Bv_i}{6\pi}\left(\frac{q_D^2}{2}-\frac{X_i^2q_D^2}{48}+\dots\right)
=\frac{k_Bv_iq_D^2}{12\pi}\left(1-\frac{X_i^2}{24}+\dots\right).
\end{align}
The relative deficit of the total conductivity is, to leading order,
\begin{equation}
\delta=\frac{1}{24\,T^2}\,\frac{\sum_iv_i\Theta_i^2}{\sum_iv_i}.
\label{eq:def}
\end{equation}

The speeds 6000 m/s and 3700 m/s correspond to $\Theta_l=722$ K and $\Theta_t=445$ K. At 3000 K equation (\ref{eq:def}) gives $\delta=0.001587$, and numerical integration with the full heat capacity gives 0.001585. This temperature serves to test the expansion; it is not a statement about solid silica.

At 300 K the ratio $X_l$ is about 2.4, and the expansion is no longer a safe guide. Its leading term, scaled by $(3000/300)^2=100$, would give a deficit of 16\%. The full integral gives a deficit of 14\%, relative to the classical value, that is
\begin{equation}
\kappa(300\ \mathrm K)\approx1.05\ \mathrm{W/(m\,K)}.
\end{equation}
At 1000 K the deficit has fallen to 1.4\%, and the conductivity is 1.20 W/(m K). The classical value of 1.2 W/(m K) is therefore a good account of the model at 1000 K, and an overestimate of it at room temperature.

In the opposite limit, $T\ll\Theta_i$, the cutoff is irrelevant because $c(x)$ decays exponentially at large $x$. Substituting $q=k_BTx/(\hbar v_i)$ yields
\begin{equation}
\kappa\simeq\frac{k_B}{6\pi}\left(\frac{k_BT}{\hbar}\right)^2
\sum_i\frac1{v_i}\int_0^\infty\frac{x^3e^x}{(e^x-1)^2}\,dx .
\end{equation}
The model conductivity now grows as $T^2$, no longer depends on $n$, and is weighted towards the slow branches. The heat is then carried by long waves. Sound of long wavelength crosses a piece of glass over many wavelengths, so the half-period lifetime is far too short for it, and the model should not be used as a prediction in this regime.

\section{Comparison of the two results}

The scaling estimate and the exact solution share the form $k_Bn^{2/3}S$. Their ratio is a pure number,
\begin{equation}
\frac{\kappa}{\kappa_{\rm est}}
=\frac{\frac12(\pi/6)^{1/3}}{\frac13}
=\frac32\left(\frac{\pi}{6}\right)^{1/3}\approx1.21 .
\end{equation}
The estimate is thus 17\% below the exact value, relative to the latter. The origin of the factor can be traced to the free path. The shortest free path in the model belongs to the cutoff:
\begin{equation}
\ell_{\min}=\frac{\pi}{q_D}=\frac{\pi}{(6\pi^2)^{1/3}}\,a
=\left(\frac{\pi^3}{6\pi^2}\right)^{1/3}a
=\left(\frac{\pi}{6}\right)^{1/3}a .
\end{equation}
For silica $a=0.247$ nm and $\ell_{\min}=0.199$ nm. The average over all modes of a branch is longer,
\begin{equation}
\bar\ell=\frac{\int_0^{q_D}(\pi/q)\,q^2\,dq}{\int_0^{q_D}q^2\,dq}
=\frac{\pi q_D^2/2}{q_D^3/3}=\frac32\,\ell_{\min}=0.299\ \mathrm{nm}.
\end{equation}
Since $\ell$ does not depend on the branch, equation (\ref{eq:kin}) can be written as
\begin{equation}
\kappa=\frac13\,nk_B\,\bar\ell\,S .
\end{equation}
This is the estimate (\ref{eq:est}) with $a$ replaced by $\bar\ell$. The guess for the heat capacity and the averaging of the speeds were already correct; the whole discrepancy is $\bar\ell/a=1.21$. The estimate came close because half a wavelength at the cutoff is comparable to the atomic spacing, and seven eighths of the modes have wavenumbers above half the cutoff.

The same form shows how far the number can be trusted. If the lifetime were $s\pi/\omega$ instead of $\pi/\omega$, with $s$ a constant, the conductivity would be multiplied by $s$. Nothing in the calculation fixes $s=1$; it is the defining choice of the model. The word ``minimum'' accordingly refers to this choice of shortest reasonable lifetime and does not denote a rigorous lower bound.

The choice of what to count matters as well. If the sound-like modes numbered one per $\mathrm{SiO_2}$ unit and branch instead of one per atom, and the other vibrations carried no heat, $n$ would be divided by three. The conductivity would fall by the factor $3^{-2/3}=0.48$, to about 0.59 W/(m K). By contrast, errors in the input data have a modest effect: in the classical formula a small relative error in $n$ enters with the weight $2/3$, and one in $S$ with the weight one. At 300 K both weights are smaller, because raising the mode frequencies also lowers their heat capacity. The weight of $n$ falls to about 0.6. The conductivity is then no longer a function of $S$ alone: the weight of $S$ is 0.72 if all speeds change in proportion, 0.54 if only $v_l$ changes, and 0.88 if only $v_t$ changes. The speeds 5000 m/s and 4200 m/s, with the same sum, give 1.07 W/(m K) instead of 1.05 W/(m K).

The measured conductivity of silica glass at room temperature is roughly 1.4 W/(m K). The model, with 1.05 W/(m K) at 300 K for the speeds used above, reaches this order of magnitude without an adjustable parameter once its lifetime has been postulated. Its heat capacity at 300 K, however, is about $2.3\times10^{6}\ \mathrm{J/(m^3\,K)}$, while that of real silica glass is roughly $1.6\times10^{6}\ \mathrm{J/(m^3\,K)}$. If this excess were removed at fixed sound speeds, the model conductivity would move further below the measured one: scaling all mode heat capacities down to the real total gives about 0.7 W/(m K), and reducing the number of modes until the total matches gives about 0.8 W/(m K). Given this, and the sensitivity to the postulated lifetime and to the mode count, the agreement is consistent with very short free paths but does not establish the details of the model. The numerical output below lists the main model values with further digits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Atomic density n = 6.60e+28 1/m^3
Speed sum v_l + 2 v_t = 13400 m/s
Boltzmann constant = 1.380649e-23 J/K
n^(2/3) = 1.6332e+19 1/m^2
Prefactor (1/2)(pi/6)^(1/3) = 0.4030
Cutoff wavenumber q_D = 1.5752e+10 1/m
Mean atomic spacing n^(-1/3) = 0.2474 nm
Shortest free path = 0.1994 nm
Mean free path averaged over modes = 0.2992 nm
Classical minimum conductivity = 1.2176 W/(m K)
Box sum: atoms in box = 250000
Box sum: modes per atom and branch = 1.00009
Box sum: averaged free path = 0.2991 nm
Box sum: conductivity = 1.2174 W/(m K)
Split A: v_l = 6000 m/s, v_t = 3700 m/s
Split B: v_l = 5000 m/s, v_t = 4200 m/s
Split A: longitudinal cutoff temperature = 721.9 K
Split A: transverse cutoff temperature = 445.2 K
Split A: model conductivity at 300 K = 1.0503 W/(m K)
Split A: ratio to classical at 300 K = 0.8626
Split A: model conductivity at 1000 K = 1.2005 W/(m K)
Split A: ratio to classical at 1000 K = 0.9859
Deficit at 3000 K, integral = 0.001585
Deficit at 3000 K, leading term = 0.001587
Common cutoff frequency, split A = 1.0707 W/(m K)
Common cutoff frequency, split B = 1.1946 W/(m K)
\end{verbatim}
